**X-ray pair weights of In2O3, recovered from explicit scattering**

With atomic numbers $Z$ as scattering amplitudes and $c$ as atomic fractions, the normalized weights of In-In, In-O and O-O pairs are 0.645, 0.316 and 0.039. The In-O weight counts both orders of the pair, and the normalization is the squared mean amplitude $\langle Z\rangle^2$. The program places 40 In and 60 O atoms in a periodic toy box, computes the intensity from the summed amplitudes, and fits it to three partial structure factors obtained from pair sums. It asserts that the fitted weights agree with the formula and add up to 1, and that neighbour-shell areas obtained by counting pairs agree with the area formula. It also computes Thomas-Fermi form factors and asserts that those of oxygen lie within 20% of unrestricted Hartree-Fock values at scattering vectors of 5 and 10 Å$^{-1}$. The output shows the In-In weight rising to about 0.77 at 10 Å$^{-1}$ in the Thomas-Fermi model. It falls to 0.569 in the forward limit for full formal ionic charges, and a small oxygen deficiency changes the weights by about 0.01 or less.

## Program and output

```python
"""X-ray pair weights of In2O3 with atomic numbers as scattering amplitudes.

Result under test (c = atomic fraction, Z = atomic number, <Z> = mean Z):
    w_InIn = (c_In Z_In / <Z>)^2
    w_InO  = 2 c_In c_O Z_In Z_O / <Z>^2     (both orders of the pair)
    w_OO   = (c_O Z_O / <Z>)^2
with values near 0.645, 0.316 and 0.039.
The weights are recovered independently by fitting the scattered intensity
of an explicit set of atoms to its three partial structure factors.
Q is the scattering vector; lengths are in angstrom.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_bvp, simpson
from pyscf import gto, scf, dft
from pyscf.data import elements

BOHR = physical_constants["Bohr radius"][0] * 1e10  # angstrom
Z_IN = elements.charge("In")
Z_O = elements.charge("O")


def pair_weights(f_in, f_o, n_in=2.0, n_o=3.0):
    """Weights (In-In, In-O, O-O) for amplitudes f and formula In_n O_n."""
    a = n_in * f_in / (n_in + n_o)
    b = n_o * f_o / (n_in + n_o)
    return np.array([a * a, 2 * a * b, b * b]) / (a + b) ** 2


weights = pair_weights(Z_IN, Z_O)
assert np.all(np.abs(weights - [0.645, 0.316, 0.039]) < 5e-4)

# --- Toy periodic arrangement: 40 In and 60 O with minimum separations ---
rng = np.random.default_rng(7)
n_in, n_o = 40, 60
n_atoms = n_in + n_o
density = 0.076  # atoms per cubic angstrom, rough value for the oxide
box = (n_atoms / density) ** (1 / 3)
positions = np.empty((0, 3))
for _ in range(200000):
    if len(positions) == n_atoms:
        break
    trial = rng.random(3) * box
    gap = positions - trial
    gap -= box * np.round(gap / box)
    placing_in = len(positions) < n_in
    minimum = 2.4 if placing_in else 1.6
    if np.all(np.linalg.norm(gap, axis=1) > minimum):
        positions = np.vstack([positions, trial])
assert len(positions) == n_atoms
charge = np.array([Z_IN] * n_in + [Z_O] * n_o, dtype=float)
is_in = np.arange(n_atoms) < n_in

# Scattering vectors that fit the box, one from each +Q, -Q pair
triples = [t for t in itertools.product(range(-3, 4), repeat=3)
           if t > (0, 0, 0)]
q_vectors = 2 * np.pi / box * np.array(triples)
phase = q_vectors @ positions.T

# Total intensity from the amplitude
intensity = np.abs(np.exp(1j * phase) @ charge) ** 2 / n_atoms
excess = (intensity - np.mean(charge ** 2)) / np.mean(charge) ** 2

# Partial structure factors minus one, from explicit pair sums
pair_cos = np.cos(phase[:, :, None] - phase[:, None, :])
pair_cos[:, np.arange(n_atoms), np.arange(n_atoms)] = 0.0


def partial(first, second):
    block = pair_cos[:, first][:, :, second].sum(axis=(1, 2))
    return block * n_atoms / (first.sum() * second.sum())


partials = np.column_stack([partial(is_in, is_in), partial(is_in, ~is_in),
                            partial(~is_in, ~is_in)])
fitted, _, rank, _ = np.linalg.lstsq(partials, excess, rcond=None)
assert rank == 3
assert np.allclose(fitted, weights, atol=1e-8)
assert abs(fitted.sum() - 1) < 1e-8

# --- Peak area of a neighbour shell: weight * neighbours / c_O ---
gap = positions[:, None] - positions[None]
gap -= box * np.round(gap / box)
distance = np.linalg.norm(gap, axis=2)
near = (distance < 2.6) & ~np.eye(n_atoms, dtype=bool)
in_o = is_in[:, None] != is_in[None]
o_o = ~is_in[:, None] & ~is_in[None]
electron_pairs = np.outer(charge, charge) / (n_atoms * charge.mean() ** 2)
c_in, c_o = 2 / 5, 3 / 5
count_in_o = near[is_in][:, ~is_in].sum() / n_in
count_o_o = near[~is_in][:, ~is_in].sum() / n_o
assert count_in_o > 0 and count_o_o > 0
assert np.isclose(electron_pairs[near & in_o].sum(),
                  weights[1] * count_in_o / c_o)
assert np.isclose(electron_pairs[near & o_o].sum(),
                  weights[2] * count_o_o / c_o)
neighbours = 6
area_in_o = weights[1] * neighbours / c_o
area_o_o = weights[2] * neighbours / c_o

# --- Neglected effect 1: form factors fall with Q (Thomas-Fermi atom) ---
# phi'' = phi^(3/2)/sqrt(x), phi(0)=1, phi(far)=0; t = sqrt(x) is smooth.


def tf_equations(t, y):
    return np.vstack([2 * t * y[1], 2 * np.maximum(y[0], 0) ** 1.5])


def tf_boundary(start, end):
    return np.array([start[0] - 1, end[0]])


t_mesh = np.linspace(0, 20, 801)
scale = 144 ** (1 / 3)
guess = np.vstack([(1 + t_mesh ** 2 / scale) ** -3,
                   -3 / scale * (1 + t_mesh ** 2 / scale) ** -4])
tf = solve_bvp(tf_equations, tf_boundary, t_mesh, guess,
               tol=1e-6, max_nodes=20000)
assert tf.success
t_fine = np.linspace(0, 20, 20001)
tf_density = 2 * t_fine ** 2 * np.maximum(tf.sol(t_fine)[0], 0) ** 1.5
assert abs(simpson(tf_density, x=t_fine) - 1) < 1e-3


def tf_form_factor(z, q):
    length = 0.5 * (3 * np.pi / 4) ** (2 / 3) * BOHR / z ** (1 / 3)
    wave = np.sinc(q * length * t_fine ** 2 / np.pi)
    return z * simpson(tf_density * wave, x=t_fine)


# Hartree-Fock oxygen atom as a check on the statistical atom
atom = gto.M(atom="O 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
hf = scf.UHF(atom)
hf.kernel()
assert hf.converged
grid = dft.gen_grid.Grids(atom)
grid.level = 4
grid.build()
orbitals = dft.numint.eval_ao(atom, grid.coords)
matrix = np.asarray(hf.make_rdm1()).sum(axis=0)
rho = np.einsum("gi,ij,gj->g", orbitals, matrix, orbitals, optimize=True)
radius = np.linalg.norm(grid.coords, axis=1) * BOHR
assert abs(np.dot(grid.weights, rho) - Z_O) < 1e-3

q_values = [5.0, 10.0]
f_in = [tf_form_factor(Z_IN, q) for q in q_values]
f_o = [tf_form_factor(Z_O, q) for q in q_values]
f_o_hf = [np.dot(grid.weights, rho * np.sinc(q * radius / np.pi))
          for q in q_values]
# The statistical atom has no shells, so only rough agreement is expected
assert np.allclose(f_o, f_o_hf, rtol=0.20)
weights_q = [pair_weights(a, b) for a, b in zip(f_in, f_o)]
assert weights[0] < weights_q[0][0] < weights_q[1][0]

# --- Neglected effects 2 and 3: formal charges, missing oxygen ---
weights_ionic = pair_weights(Z_IN - 3, Z_O + 2)
mean_ionic = c_in * (Z_IN - 3) + c_o * (Z_O + 2)
mean_z = c_in * Z_IN + c_o * Z_O
assert np.isclose(mean_ionic, mean_z)
weights_poor = pair_weights(Z_IN, Z_O, 2.0, 2.9)
assert weights_ionic[0] < weights[0] < weights_poor[0]


def show(label, values):
    print(f"{label}: " + ", ".join(f"{v:.4f}" for v in values))


print(f"Atomic numbers In, O: {Z_IN}, {Z_O}")
print(f"Atomic fractions In, O: {c_in:.1f}, {c_o:.1f}")
print(f"c_In Z_In = {c_in * Z_IN:.2f} electrons")
print(f"c_O Z_O = {c_o * Z_O:.2f} electrons")
print(f"Mean amplitude <Z> = {mean_z:.2f} electrons")
print(f"<Z>^2 = {mean_z ** 2:.2f} electrons^2")
print(f"In-In numerator = {(c_in * Z_IN) ** 2:.2f} electrons^2")
print(f"In-O numerator = {2 * c_in * Z_IN * c_o * Z_O:.2f} electrons^2")
print(f"O-O numerator = {(c_o * Z_O) ** 2:.2f} electrons^2")
print("Weights below are dimensionless, order In-In, In-O, O-O")
show("Weights from formula", weights)
show("Weights fitted to explicit scattering", fitted)
print(f"Sum of fitted weights: {fitted.sum():.6f}")
print(f"Toy box: {n_in} In, {n_o} O, edge {box:.2f} angstrom")
print(f"Toy box density: {density:.3f} atoms/angstrom^3")
print(f"Number of scattering vectors in fit: {len(q_vectors)}")
print(f"Chosen neighbours in each shell: {neighbours}")
print(f"In-O shell area: {area_in_o:.3f} (weighted atoms)")
print(f"O-O shell area: {area_o_o:.3f} (weighted atoms)")
print(f"Ratio of areas In-O / O-O: {area_in_o / area_o_o:.2f}")
for k, q in enumerate(q_values):
    print(f"Q = {q:.0f} 1/angstrom, Thomas-Fermi f_In: {f_in[k]:.1f}")
    print(f"  f_O Thomas-Fermi: {f_o[k]:.2f}, UHF: {f_o_hf[k]:.2f}")
    show("  Weights with these Thomas-Fermi f", weights_q[k])
show("Weights for In3+ and O2-, forward limit", weights_ionic)
print(f"Mean amplitude for the ions: {mean_ionic:.2f} electrons")
show("Weights for In2O2.9, neutral atoms", weights_poor)
print("every check passed")
```

Printed output:

```
Atomic numbers In, O: 49, 8
Atomic fractions In, O: 0.4, 0.6
c_In Z_In = 19.60 electrons
c_O Z_O = 4.80 electrons
Mean amplitude <Z> = 24.40 electrons
<Z>^2 = 595.36 electrons^2
In-In numerator = 384.16 electrons^2
In-O numerator = 188.16 electrons^2
O-O numerator = 23.04 electrons^2
Weights below are dimensionless, order In-In, In-O, O-O
Weights from formula: 0.6453, 0.3160, 0.0387
Weights fitted to explicit scattering: 0.6453, 0.3160, 0.0387
Sum of fitted weights: 1.000000
Toy box: 40 In, 60 O, edge 10.96 angstrom
Toy box density: 0.076 atoms/angstrom^3
Number of scattering vectors in fit: 171
Chosen neighbours in each shell: 6
In-O shell area: 3.160 (weighted atoms)
O-O shell area: 0.387 (weighted atoms)
Ratio of areas In-O / O-O: 8.17
Q = 5 1/angstrom, Thomas-Fermi f_In: 28.9
  f_O Thomas-Fermi: 3.18, UHF: 3.03
  Weights with these Thomas-Fermi f: 0.7370, 0.2430, 0.0200
Q = 10 1/angstrom, Thomas-Fermi f_In: 18.1
  f_O Thomas-Fermi: 1.69, UHF: 1.57
  Weights with these Thomas-Fermi f: 0.7702, 0.2148, 0.0150
Weights for In3+ and O2-, forward limit: 0.5687, 0.3709, 0.0605
Mean amplitude for the ions: 24.40 electrons
Weights for In2O2.9, neutral atoms: 0.6538, 0.3096, 0.0366
every check passed
```
